# Hidden spin polarisation in the spin-degenerate bands of a 2H bilayer: test program

```python
"""Hidden spin polarisation of an inversion-symmetric (2H) bilayer.

Result under test: with time reversal and an inversion centre between the
layers, every band is a doublet whose layer spins S_l = Tr[P Pi_l sigma]
are opposite, S_1 = -S_2, and odd in k. At the K valley the upper valence
doublet has S_1z = p = lam/sqrt(lam^2+t^2), and an interlayer energy
difference U splits it with initial slope p.
Symbols: P projector on the doublet, Pi_l projector on layer l, sigma Pauli
matrices, lam half the spin splitting of one layer, t interlayer hopping.
Energies in eV, lengths in nm, momenta in 1/nm. Basis: spin x layer x orbital.
"""
import numpy as np
from scipy import constants as const

I2 = np.eye(2)
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
LAYER = [np.diag([1.0, 0.0]), np.diag([0.0, 1.0])]
VAL = np.diag([0.0, 1.0])
CON = np.diag([1.0, 0.0])


def kron3(a, b, c):
    return np.kron(a, np.kron(b, c))


def layer_spin(vectors):
    """Rows: layers 1, 2. Columns: x, y, z. Trace over the given states."""
    return np.array([[np.trace(vectors.conj().T @ kron3(s, proj, I2)
                               @ vectors).real for s in (SX, SY, SZ)]
                     for proj in LAYER])


def layer_weight(vectors):
    return np.array([np.trace(vectors.conj().T @ kron3(I2, proj, I2)
                              @ vectors).real for proj in LAYER])


# ---- general relations on random lattice Hamiltonians ----
rng = np.random.default_rng(7)
INV = kron3(I2, SX, SZ)             # swaps layers, orbitals of either parity
TREV = kron3(1j * SY, I2, I2)       # multiplies complex conjugation
HOPS = [np.array(r) for r in ((1, 0), (0, 1), (1, 1))]


def random_model():
    mats = [rng.normal(size=(8, 8)) + 1j * rng.normal(size=(8, 8))
            for _ in range(4)]

    def raw(k):
        h = mats[0] + sum(m * np.exp(1j * (k @ r))
                          for m, r in zip(mats[1:], HOPS))
        return h + h.conj().T

    def only_trev(k):
        return (raw(k) + TREV @ raw(-k).conj() @ TREV.conj().T) / 2

    def both(k):
        return (only_trev(k) + INV @ only_trev(-k) @ INV.conj().T) / 2
    return only_trev, both


worst_pair = worst_sum = worst_odd = worst_fixed = worst_weight = 0.0
largest_local = largest_split = 0.0
for _ in range(5):
    no_inversion, symmetric = random_model()
    for k in rng.uniform(-np.pi, np.pi, size=(6, 2)):
        e, v = np.linalg.eigh(symmetric(k))
        _, vm = np.linalg.eigh(symmetric(-k))
        worst_pair = max(worst_pair, np.max(np.abs(e[1::2] - e[::2])))
        eb = np.linalg.eigvalsh(no_inversion(k))
        largest_split = max(largest_split, np.max(eb[1::2] - eb[::2]))
        for n in range(0, 8, 2):
            s = layer_spin(v[:, n:n + 2])
            sm = layer_spin(vm[:, n:n + 2])
            worst_sum = max(worst_sum, np.max(np.abs(s[0] + s[1])))
            worst_odd = max(worst_odd, np.max(np.abs(s + sm)))
            worst_weight = max(worst_weight, np.max(np.abs(
                layer_weight(v[:, n:n + 2]) - 1)))
            largest_local = max(largest_local, np.linalg.norm(s[0]))
    for k in np.pi * np.array([[0, 0], [1, 0], [0, 1], [1, 1]]):
        _, v = np.linalg.eigh(symmetric(k))
        for n in range(0, 8, 2):
            worst_fixed = max(worst_fixed,
                              np.max(np.abs(layer_spin(v[:, n:n + 2]))))
assert max(worst_pair, worst_sum, worst_odd, worst_weight) < 1e-8
assert worst_fixed < 1e-8
assert largest_local > 0.1 and largest_split > 0.1

# ---- valley model and example parameters (round, rough regime) ----
lam, t = 0.20, 0.06
e_con = 1.80            # conduction edge above the mean valence energy
hv = 0.40               # intralayer velocity times hbar, eV nm
d, lattice = 0.65, 0.33
field_MVcm = 0.5
depth = 0.5             # intensity attenuation depth of the probe
temperature = 300.0
hole_density_cm2 = 1e12
rashba = 0.01           # assumed local Rashba strength, eV nm
eps_layer, eps_gate, breakdown_MVcm = 7.0, 3.5, 5.0


def valley_h(qx=0.0, qy=0.0, valley=1, lam=lam, t=t, U=0.0, alpha=0.0):
    h = kron3(I2, I2, e_con * CON) + kron3(I2, SX, t * VAL)
    h = h + valley * lam * kron3(SZ, SZ, VAL) + U / 2 * kron3(I2, SZ, I2)
    h = h + hv * (valley * qx * kron3(I2, I2, SX) + qy * kron3(I2, SZ, SY))
    return h + alpha * kron3(qx * SY - qy * SX, SZ, I2)


R = np.hypot(lam, t)
p = lam / R
energy, vec = np.linalg.eigh(valley_h())
upper, lower = layer_spin(vec[:, 2:4]), layer_spin(vec[:, 0:2])
assert np.allclose(energy[:4], [-R, -R, R, R], atol=1e-12)
assert np.allclose(upper[:, 2], [p, -p], atol=1e-10)
assert np.allclose(lower, -upper, atol=1e-10)
_, other = np.linalg.eigh(valley_h(valley=-1))
other_valley = layer_spin(other[:, 2:4])
assert np.allclose(other_valley, -upper, atol=1e-10)

# no spin-orbit coupling: still degenerate, but no layer spin
e0, v0 = np.linalg.eigh(valley_h(lam=0.0))
no_soc = layer_spin(v0[:, 2:4])
assert abs(e0[3] - e0[2]) < 1e-12 and np.max(np.abs(no_soc)) < 1e-10

# separate spin-up and spin-down members of the upper doublet
amp = []
for block in (slice(0, 4), slice(4, 8)):
    _, vb = np.linalg.eigh(valley_h()[block, block])
    amp.append(vb[[1, 3], 1])       # valence amplitudes on layers 1 and 2
w_up, w_dn = abs(amp[0][0])**2, abs(amp[1][0])**2
assert np.allclose([w_up, w_dn], [(1 + p) / 2, (1 - p) / 2], atol=1e-12)

# hopping scan
scan = []
for hop in (0.02, 0.06, 0.20, 0.60):
    _, vs = np.linalg.eigh(valley_h(t=hop))
    scan.append((hop, layer_spin(vs[:, 2:4])[0, 2]))
    assert abs(scan[-1][1] - lam / np.hypot(lam, hop)) < 1e-10

# ---- splitting by a perpendicular field ----
U = field_MVcm * 0.1 * d            # 1 MV/cm = 0.1 V/nm


def spin_splitting(U):
    """Top valence level of spin up minus that of spin down."""
    h = valley_h(U=U)
    return (np.linalg.eigvalsh(h[:4, :4])[1]
            - np.linalg.eigvalsh(h[4:, 4:])[1])


split = spin_splitting(U)
e_up, e_dn = np.hypot(lam + U / 2, t), np.hypot(-lam + U / 2, t)
slope = (spin_splitting(1e-4) - spin_splitting(-1e-4)) / 2e-4
shortfall = 1 - split / (p * U)
assert abs(split - 2 * lam * U / (e_up + e_dn)) < 1e-12
assert abs(slope - upper[0, 2]) < 1e-6
assert abs(shortfall / (t**2 * U**2 / (8 * R**4)) - 1) < 0.03

# ---- surface-sensitive probe ----
a = np.exp(-d / depth)
incoherent = (upper[0, 2] + a * upper[1, 2]) / (1 + a)
assert abs(incoherent - p * np.tanh(d / (2 * depth))) < 1e-10


def probe(phase):
    i_up, i_dn = [abs(c[0] + np.sqrt(a) * np.exp(1j * phase) * c[1])**2
                  for c in amp]
    return (i_up - i_dn) / (i_up + i_dn)


for phase in (0.0, 0.7, 2.0, np.pi):
    formula = p * (1 - a) / (1 + a + 2 * np.sqrt(a) * t / R * np.cos(phase))
    assert abs(probe(phase) - formula) < 1e-10

# ---- size of neglected effects ----
kT = const.k * temperature / const.e
step = 0.01
curvature = (R - np.linalg.eigvalsh(valley_h(qx=step))[3]) / step**2
assert abs(curvature / (hv**2 / (e_con - R)) - 1) < 1e-3
mass = const.hbar**2 / (2 * curvature * const.e * 1e-18) / const.m_e
q_th = np.sqrt(kT / curvature)
_, vq = np.linalg.eigh(valley_h(qx=q_th))
thermal_spin = layer_spin(vq[:, 2:4])
assert abs(thermal_spin[0, 2] - p) < 0.02
er, vr = np.linalg.eigh(valley_h(qx=q_th, alpha=rashba))
tilted = layer_spin(vr[:, 2:4])
tilt = np.hypot(tilted[0, 0], tilted[0, 1]) / abs(tilted[0, 2])
assert abs(er[3] - er[2]) < 1e-10
assert np.allclose(tilted[0], -tilted[1], atol=1e-8)
assert abs(tilt / (rashba * q_th / lam) - 1) < 0.10
k_corner = 4 * np.pi / (3 * lattice)
f2 = [(1 + 2 * np.cos((k_corner + s * q_th) * lattice / 2))**2
      for s in (1, -1)]
warping = abs(f2[0] - f2[1]) / (f2[0] + f2[1])
k_fermi = np.sqrt(np.pi * hole_density_cm2 * 1e-14)  # 2 valleys x doublet
e_fermi = curvature * k_fermi**2
gate_field = field_MVcm * eps_layer / eps_gate
assert gate_field < breakdown_MVcm

print("RANDOM SYMMETRIC MODELS (dimensionless)")
print(f"largest doublet splitting: {worst_pair:.1e}")
print(f"largest |S_1+S_2| component: {worst_sum:.1e}")
print(f"largest layer spin at invariant momenta: {worst_fixed:.1e}")
print(f"largest layer spin at general k: {largest_local:.3f}")
print(f"largest pair splitting without inversion: {largest_split:.2f}")
print("INPUTS")
print(f"lambda = {lam:.2f} eV, t = {t:.2f} eV, d = {d:.2f} nm")
print(f"conduction offset = {e_con:.2f} eV, hbar v = {hv:.2f} eV nm")
print(f"internal field = {field_MVcm:.1f} MV/cm, T = {temperature:.0f} K")
print(f"probe depth = {depth:.2f} nm, lattice = {lattice:.2f} nm")
print(f"hole density = {hole_density_cm2:.0e} cm^-2")
print(f"assumed Rashba strength = {rashba:.3f} eV nm")
print(f"permittivities: layer {eps_layer:.1f}, gate {eps_gate:.1f}")
print("UPPER VALENCE DOUBLET AT K")
print(f"R = {R:.4f} eV, doublet separation 2R = {2*R:.4f} eV")
print(f"layer-1 weight, spin up: {w_up:.4f}")
print(f"layer-1 weight, spin down: {w_dn:.4f}")
print(f"S_1z = {upper[0, 2]:.4f}, S_2z = {upper[1, 2]:.4f}")
print(f"S_1z of lower doublet = {lower[0, 2]:.4f}")
print(f"S_1z in the other valley = {other_valley[0, 2]:.4f}")
print(f"largest layer spin for lambda = 0: {np.max(np.abs(no_soc)):.1e}")
for hop, value in scan:
    print(f"t = {hop:.2f} eV: S_1z = {value:.4f}")
print("FIELD AND PROBE")
print(f"U = {1e3*U:.2f} meV, spin splitting = {1e3*split:.3f} meV")
print(f"initial slope d(splitting)/dU = {slope:.4f}")
print(f"shortfall from linear law = {100*shortfall:.4f} %")
print(f"layer-2 intensity factor a = {a:.4f}")
print(f"probe polarisation, no interference = {incoherent:.4f}")
print(f"with interference, phase 0: {probe(0):.4f}")
print(f"with interference, phase pi: {probe(np.pi):.4f}")
print("NEGLECTED EFFECTS")
print(f"kT = {1e3*kT:.2f} meV, hole mass = {mass:.3f} m_e")
print(f"thermal momentum = {q_th:.3f} 1/nm")
print(f"S_1z there with band mixing = {thermal_spin[0, 2]:.4f}")
print(f"Rashba tilt = {np.degrees(np.arctan(tilt)):.2f} degrees")
print(f"trigonal warping of q^2 energy, honeycomb model = {100*warping:.1f} %")
print(f"Boltzmann factor, lower doublet = {np.exp(-2*R/kT):.1e}")
print(f"zero-temperature hole Fermi energy = {1e3*e_fermi:.2f} meV")
print(f"gate-dielectric field, uncharged bilayer = {gate_field:.2f} MV/cm")
print(f"assumed rough breakdown field = {breakdown_MVcm:.1f} MV/cm")
print("all good")
```

Output:

```
RANDOM SYMMETRIC MODELS (dimensionless)
largest doublet splitting: 9.8e-15
largest |S_1+S_2| component: 1.4e-15
largest layer spin at invariant momenta: 6.3e-15
largest layer spin at general k: 0.965
largest pair splitting without inversion: 9.44
INPUTS
lambda = 0.20 eV, t = 0.06 eV, d = 0.65 nm
conduction offset = 1.80 eV, hbar v = 0.40 eV nm
internal field = 0.5 MV/cm, T = 300 K
probe depth = 0.50 nm, lattice = 0.33 nm
hole density = 1e+12 cm^-2
assumed Rashba strength = 0.010 eV nm
permittivities: layer 7.0, gate 3.5
UPPER VALENCE DOUBLET AT K
R = 0.2088 eV, doublet separation 2R = 0.4176 eV
layer-1 weight, spin up: 0.9789
layer-1 weight, spin down: 0.0211
S_1z = 0.9578, S_2z = -0.9578
S_1z of lower doublet = -0.9578
S_1z in the other valley = -0.9578
largest layer spin for lambda = 0: 0.0e+00
t = 0.02 eV: S_1z = 0.9950
t = 0.06 eV: S_1z = 0.9578
t = 0.20 eV: S_1z = 0.7071
t = 0.60 eV: S_1z = 0.3162
FIELD AND PROBE
U = 32.50 meV, spin splitting = 31.122 meV
initial slope d(splitting)/dU = 0.9578
shortfall from linear law = 0.0251 %
layer-2 intensity factor a = 0.2725
probe polarisation, no interference = 0.5476
with interference, phase 0: 0.4431
with interference, phase pi: 0.7165
NEGLECTED EFFECTS
kT = 25.85 meV, hole mass = 0.379 m_e
thermal momentum = 0.507 1/nm
S_1z there with band mixing = 0.9578
Rashba tilt = 1.47 degrees
trigonal warping of q^2 energy, honeycomb model = 4.8 %
Boltzmann factor, lower doublet = 9.6e-08
zero-temperature hole Fermi energy = 3.16 meV
gate-dielectric field, uncharged bilayer = 1.00 MV/cm
assumed rough breakdown field = 5.0 MV/cm
all good
```
